# The Kane-Nonparabolicity Correction to One-Way Thermionic Current

## A parabolic band first

Consider electrons at the top of a contact barrier, where the local conduction-band edge lies an energy \(\varphi\) above the Fermi level. Write \(\theta=k_BT\) for the thermal energy, \(\mathbf k\) for the wavevector, and \(E\) for the energy above the band edge at the barrier top. For a parabolic band, \(E=\hbar^2k^2/2m\). If \(\varphi\gg\theta\), the occupation is \(f=e^{-(\varphi+E)/\theta}\).

Let \(x\) point along the flow. There are \(2\,d^3k/(2\pi)^3\) states per unit volume in \(d^3k\), the 2 counting spin, and each electron moves with \(v_x=\hbar k_x/m\). The one-way current density is therefore

\[
J_0=\frac{2e}{(2\pi)^3}e^{-\varphi/\theta}
\int dk_y\,dk_z\,e^{-\hbar^2(k_y^2+k_z^2)/2m\theta}
\int_0^\infty dk_x\,\frac{\hbar k_x}{m}e^{-\hbar^2k_x^2/2m\theta}.
\]

The transverse integral is \(2\pi m\theta/\hbar^2\). In the last integral, \(\hbar k_x\,dk_x/m\) is \(1/\hbar\) times the differential of \(\hbar^2k_x^2/2m\), so its value is \(\theta/\hbar\). Multiplication gives

\[
J_0=\frac{2e}{8\pi^3}\,\frac{2\pi m\theta}{\hbar^2}\,\frac{\theta}{\hbar}\,e^{-\varphi/\theta}
=\frac{em\theta^2}{2\pi^2\hbar^3}e^{-\varphi/\theta}. \tag{1}
\]

One factor \(\theta\) comes from the motion along the flow, and the mass enters through the transverse states. This suggests what a nonparabolic band will do: change the number of transverse states available at each energy.

Here \(e>0\) and \(J\) is a positive magnitude; the electric current points against the electron flow. Formula (1) has the same form in Gaussian and SI units, since it multiplies a particle flow by a charge.

## Assumptions and theorem

1. At the barrier top the band is isotropic, has one valley and twofold spin, and obeys the Kane relation
\[
E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad \alpha\ge0, \tag{2}
\]
where \(m\) is the band-edge mass and \(\alpha\) the nonparabolicity.
2. Every state moving forward at the top is filled from one reservoir with \(f=e^{-(\varphi+E)/\theta}\), where \(\varphi\gg\theta\).
3. Transverse wavevector is conserved. Every electron that reaches the top moving forward is transmitted.
4. The Kane and parabolic bands are compared at the same \(\varphi\), \(T\) and \(m\).

**Theorem.** Under these assumptions

\[
J=J_0(1+2\alpha\theta),\qquad \frac{J-J_0}{J_0}=2\alpha k_BT. \tag{3}
\]

The theorem concerns one direction of flow. At zero bias an equal opposite flow cancels it.

## Counting the transverse states

**Lemma 1.** For the band (2) and any occupation \(f(E)\) that makes the integral converge,

\[
J=\frac{e}{4\pi^2\hbar}\int_0^\infty k(E)^2f(E)\,dE. \tag{4}
\]

**Proof.** The definition of the current is

\[
J=\frac{2e}{(2\pi)^3}\int_{v_x>0}v_xf\,d^3k,
\qquad v_x=\frac1\hbar\frac{\partial E}{\partial k_x}.
\]

Differentiating (2) at fixed transverse wavevector \(\mathbf k_t=(k_y,k_z)\) gives

\[
(1+2\alpha E)\frac{\partial E}{\partial k_x}=\frac{\hbar^2k_x}{m},
\qquad
v_x=\frac{\hbar k_x}{m(1+2\alpha E)}.
\]

Thus \(v_x>0\) means \(k_x>0\). As \(k_x\) runs from 0 to infinity, \(E\) rises steadily from \(E_t\), the energy of the state with \(k_x=0\) and the given \(\mathbf k_t\). Since \(v_x\,dk_x=dE/\hbar\),

\[
\int_0^\infty v_xf\,dk_x=\frac1\hbar\int_{E_t}^\infty f(E)\,dE.
\]

Now integrate over \(\mathbf k_t\) and exchange the order of integration. At a given \(E\), the condition \(E>E_t\) is the same as \(k_t<k(E)\), because \(E\) increases with \(k\). The allowed transverse wavevectors fill a disc of area \(\pi k(E)^2\). Hence

\[
J=\frac{2e}{8\pi^3\hbar}\int_0^\infty\pi k(E)^2f(E)\,dE,
\]

which is (4). \(\square\)

**Proof of the theorem.** Insert \(k^2=2mE(1+\alpha E)/\hbar^2\) into (4):

\[
J=\frac{em}{2\pi^2\hbar^3}e^{-\varphi/\theta}
\int_0^\infty(E+\alpha E^2)e^{-E/\theta}\,dE .
\]

With \(E=\theta y\), the two integrals are

\[
\int_0^\infty Ee^{-E/\theta}dE=\theta^2,\qquad
\int_0^\infty E^2e^{-E/\theta}dE=2\theta^3,
\]

because \(\int_0^\infty y^pe^{-y}dy=\Gamma(p+1)\), which equals \(p!\) for whole \(p\). Therefore

\[
J=\frac{em}{2\pi^2\hbar^3}e^{-\varphi/\theta}(\theta^2+2\alpha\theta^3)
=J_0(1+2\alpha\theta).\qquad\square
\]

**Remark: where the 2 comes from.** At energy \(E\) an electron is slower by the factor \(1+2\alpha E\) than a parabolic electron with the same \(k_x\). The number of \(k_x\) states per energy rises by the same factor, and the two cancel. What remains is a disc larger by \(1+\alpha E\). The average of \(E\) over the parabolic current is \(2\theta^3/\theta^2=2\theta\), so the correction is \(\alpha\) times \(2\theta\).

**Remark: leading order.** For relation (2) with Boltzmann filling, (3) has no further terms in \(\alpha\). A real band may depart from (2). If it is isotropic and rising, with

\[
\frac{\hbar^2k^2}{2m}=E+\alpha E^2+\beta E^3,
\]

the proof of Lemma 1 is unchanged, and \(\int_0^\infty E^3e^{-E/\theta}dE=6\theta^4\) adds \(6\beta\theta^2\) to the relative correction. In such a band \(2\alpha\theta\) is the leading term at low temperature.

**Remark: Fermi filling.** Let \(z=e^{-\varphi/\theta}<1\). The Fermi function expands as

\[
\frac{1}{z^{-1}e^{E/\theta}+1}=\sum_{j=1}^{\infty}(-1)^{j+1}z^je^{-jE/\theta}.
\]

Integrating term by term with weights \(E\) and \(E^2\) gives factors \(\theta^2/j^2\) and \(2\theta^3/j^3\). The relative correction becomes

\[
2\alpha\theta\,\frac{z-z^2/8+\cdots}{z-z^2/4+\cdots}
=2\alpha\theta\left(1+\frac z8+\cdots\right).
\]

It returns to (3) when the barrier is many \(\theta\) high.

## The same current counted in the bulk

Suppose the band edge in the semiconductor bulk lies \(V\) below the barrier top, and the band keeps its shape as its edge shifts. An electron with energy \(E\) above the edge at the top has \(E_b=E+V\) above the bulk edge.

**Lemma 2.** Counting in the bulk the electrons that can pass the top gives the same \(J\), whatever \(V\) is.

**Proof.** In the bulk too, \(v_x\,dk_x=dE_b/\hbar\) at fixed \(\mathbf k_t\). Energy and \(\mathbf k_t\) are conserved, so the electron passes if its \(k_x\) at the top is real:

\[
k_t^2<k(E_b-V)^2=k(E)^2.
\]

Below the top its local \(E\) is larger, so \(k_x\) is real there as well. The allowed disc, the occupation and \(dE_b=dE\) are those of Lemma 1. \(\square\)

The condition on the bulk \(k_x\) is less simple than for a parabola. For an electron whose transverse energy at the top is \(E_t\), the threshold value of \(k_x\) in the bulk obeys

\[
\frac{\hbar^2k_x^2}{2m}
=(E_t+V)[1+\alpha(E_t+V)]-E_t(1+\alpha E_t)
=V(1+\alpha V)+2\alpha VE_t .
\]

It rises with transverse energy unless \(\alpha=0\). Replacing it by the fixed threshold \(V(1+\alpha V)\) would admit electrons that cannot pass. The disc at energy \(E_b=V+E\) would then have

\[
\frac{\hbar^2k_t^2}{2m}<(V+E)[1+\alpha(V+E)]-V(1+\alpha V)
=E(1+2\alpha V+\alpha E),
\]

and the same two integrals would give the false ratio \(1+2\alpha V+2\alpha\theta\). For \(\alpha=0.6\ \mathrm{eV^{-1}}\), \(V=0.7\ \mathrm{eV}\) and \(T=300\ \mathrm K\), direct integration over bulk wavevectors gives \(J/J_0=1.031\) with the true condition and 1.871 with the fixed threshold.

## Second case: fixed density

The sign of the correction depends on what is held fixed. Let \(n\) be the equilibrium density at the barrier top, with both directions of motion filled:

\[
n=\frac{2}{(2\pi)^3}\int 4\pi k^2f\,dk
=\frac1{\pi^2}\int_0^\infty k^2f\,dk .
\]

Integrate by parts. The boundary terms vanish, and \(-df/dE=f/\theta\), so

\[
n=\frac{1}{3\pi^2\theta}\int_0^\infty k(E)^3f\,dE,
\qquad
k^3=\left(\frac{2mE}{\hbar^2}\right)^{3/2}\left(1+\tfrac32\alpha E+\cdots\right).
\]

Relative to the parabolic density \(n_0\) at the same \(\varphi\),

\[
\frac n{n_0}=1+\frac32\alpha\theta\,\frac{\Gamma(7/2)}{\Gamma(5/2)}+\cdots
=1+\frac{15}{4}\alpha\theta+\cdots,
\]

because \(\Gamma(7/2)=\tfrac52\Gamma(5/2)\). The current per electron changes by

\[
\frac{J/n}{J_0/n_0}=\frac{1+2\alpha\theta}{1+\frac{15}{4}\alpha\theta+\cdots}
=1-\frac74\alpha\theta+\cdots .
\]

At fixed \(\varphi\) the current rises because more states are available. At fixed \(n\) it falls because the electrons are slower. The same fall holds at fixed bulk density and fixed \(V\), provided the bulk is nondegenerate: its density is then \(e^{V/\theta}\) times that at the top for both bands.

## Heat carried by the current

Weighting the current integral by \(E\) gives the mean energy above the barrier top per transmitted electron:

\[
\langle E\rangle=
\frac{\int_0^\infty E^2(1+\alpha E)e^{-E/\theta}dE}
{\int_0^\infty E(1+\alpha E)e^{-E/\theta}dE}
=\frac{2\theta^3+6\alpha\theta^4}{\theta^2+2\alpha\theta^3}
=2\theta\,\frac{1+3\alpha\theta}{1+2\alpha\theta}.
\]

To first order this is \(2\theta(1+\alpha\theta)\). Measured from the Fermi level, each electron carries \(\varphi+\langle E\rangle\). Nonparabolicity thus raises the charge flow by \(2\alpha\theta\) and the flow of energy above the top by \(3\alpha\theta\), both at fixed \(\varphi\).

## When transmission depends on energy

If the transmission is the same constant for all electrons, it cancels from \(J/J_0\). If it varies as \(E^p\), where \(E\) is the total energy above the edge, with the same law in both bands and \(p>-2\), the relative correction becomes, to first order in \(\alpha\theta\),

\[
\alpha\theta\,\frac{\Gamma(p+3)}{\Gamma(p+2)}=(2+p)\alpha\theta .
\]

For \(p=1/2\) the coefficient is \(5/2\). If the transmission depends instead on the normal energy \(E-E_t\) alone, the coefficient stays 2. The integral over normal energy is then a common factor, and since \(\hbar^2k_t^2/2m=E_t(1+\alpha E_t)\), the transverse integral is \(\int_0^\infty(1+2\alpha E_t)e^{-E_t/\theta}dE_t=\theta(1+2\alpha\theta)\). Whether the factor 2 survives a failure of assumption 3 thus depends on which variable controls the transmission.

## Numbers for a gold contact on n-type GaAs

Take rough, round values in the regime of gold on n-type GaAs: \(m\) equal to 0.07 free-electron masses, \(\alpha=0.6\ \mathrm{eV^{-1}}\), \(\varphi=0.9\) eV and \(T=300\) K. Then \(\theta=25.85\) meV and

\[
\alpha\theta=0.6\times0.02585=0.0155,\qquad 2\alpha\theta=3.10\%.
\]

The prefactor in (1) is \(8.41\ \mathrm{A\,cm^{-2}K^{-2}}\) times \(T^2\), and \(e^{-\varphi/\theta}=7.6\times10^{-16}\), so

\[
J_0=8.41\times300^2\times7.6\times10^{-16}
=5.75\times10^{-10}\ \mathrm{A/cm^2}.
\]

The Kane value is \(J=1.031J_0=5.93\times10^{-10}\ \mathrm{A/cm^2}\), or \(5.93\times10^{-6}\ \mathrm{A/m^2}\). Direct integration of velocity times occupation over wavevectors, without Lemma 1, also gives a relative correction of 3.102%. At 400 K, with \(\varphi\), \(m\) and \(\alpha\) held fixed, it is 4.14%.

At 300 K and fixed \(\varphi\), the density rises by 5.89%. At fixed density the current changes by \(1.03102/1.05895-1=-2.64\%\). The first-order value is \(-1.75\times0.0155=-2.71\%\). The difference comes mainly from the second-order term of the ratio: the density contains \(\tfrac38\cdot\tfrac{35}{4}(\alpha\theta)^2=\tfrac{105}{32}(\alpha\theta)^2\), so the ratio contains \(\left[(\tfrac{15}{4})^2-2\cdot\tfrac{15}{4}-\tfrac{105}{32}\right](\alpha\theta)^2=+0.08\%\). The mean energy carried above the top rises from 51.7 to 52.5 meV.

## What a real contact adds

Several neglected effects match or exceed 3% in the absolute current. Their sizes below use the parabolic mass, a field \(F=0.01\) MV/cm, dielectric constant \(\epsilon=13\) and a rough mobility \(\mu=8000\ \mathrm{cm^2/Vs}\). This field belongs to light doping, about \(5\times10^{14}\ \mathrm{cm^{-3}}\) at zero bias. At \(10^{16}\ \mathrm{cm^{-3}}\) the field is near 0.05 MV/cm, the image lowering is 23 meV and the tunnelling parameter \(p\) defined below is 0.4. At \(10^{17}\ \mathrm{cm^{-3}}\), \(p\) is close to 1 and tunnelling is no longer a small correction.

**Image force.** In Gaussian units the barrier energy at distance \(x\) from the metal is \(U=-e^2/(4\epsilon x)-eFx\), relative to the unlowered top. Setting \(U'=0\) gives \(x_m=\tfrac12\sqrt{e/(\epsilon F)}=5.26\) nm and a lowering \(2eFx_m=\sqrt{e^3F/\epsilon}=10.5\) meV. If 0.9 eV is the unlowered barrier, the current grows by a factor 1.5. If it is the actual top, this factor is already included.

**Tunnelling.** The rounded top has \(U''=-2eF/x_m\), equivalent to an inverted oscillator with \(\omega^2=2eF/(mx_m)\) and \(\hbar\omega=20.3\) meV. For normal energy \(\eta\) measured from the top, its transmission is \([1+e^{-2\pi\eta/\hbar\omega}]^{-1}\). With \(u=e^{-2\pi\eta/\hbar\omega}\) and \(p=\hbar\omega/(2\pi\theta)<1\), the thermal average relative to full transmission above the top is

\[
p\int_0^\infty\frac{u^{p-1}}{1+u}\,du=\frac{\pi p}{\sin\pi p}=1.026 .
\]

For the parabola this is a net gain of 2.6%, with reflection above the top included. The figure does not carry over to the contact: the oscillator length \(\sqrt{\hbar/m\omega}\), about 7.3 nm, exceeds \(x_m\), so the parabola is used beyond the region where it fits the barrier. Reflection from the steep fall of the potential near the metal can outweigh the gain and turn the net effect into a loss. Since \(x_m\propto F^{-1/2}\), \(\omega\) grows as \(F^{3/4}\), so stronger fields make tunnelling more important.

**Diffusion.** The emission velocity is \(J_0/(en_0)=1.02\times10^7\) cm/s. In a uniform field, the particle flow \(j\) towards the metal is \(D\,dn/dx-\mu Fn\), with \(D=\mu\theta/e\). Writing \(n=ue^{eFx/\theta}\) gives \(j=De^{eFx/\theta}u'\), so \(u(\infty)-u(0)=j/(\mu F)\). In this equation the supply of electrons is set by the velocity parameter \(\mu F=8.0\times10^7\) cm/s. With negligible return flow, the current falls by \(1.02/(1.02+8.0)=11\%\). This is an order of magnitude only. The mean free path, 129 nm, exceeds the 26 nm over which the barrier falls by \(\theta\), and \(\mu F\) exceeds the mean thermal speed, so a diffusion equation is not reliable there.

**The metal.** Free-electron gold with one electron per atom has a Fermi wavenumber of 12 nm\(^{-1}\), against a thermal wavenumber of 0.22 nm\(^{-1}\) at the barrier top. In this model it can supply the needed transverse states. Real gold has a gap around the \(\langle111\rangle\) directions, with a neck radius of roughly 2 nm\(^{-1}\), so a (111) face has no bulk states at such small transverse wavevector and conservation of \(\mathbf k_t\) is doubtful there. Full transmission is less secure. The normal velocity averaged over the current is \(3.19\times10^7\) cm/s, and the gold Fermi velocity is \(1.39\times10^8\) cm/s, a ratio \(r=0.23\). A sharp step that conserves flow reflects \([(1-r)/(1+r)]^2=39\%\) at this mean velocity. Averaged over the current the reflection is 44%, and 46% if the gold velocity is taken at the energy \(\varphi\) above the Fermi level where these electrons lie. This crude estimate shows that the assumption may fail by far more than 3%. The coefficient 2 changes as well, by an amount that depends on how the waves are matched at the step, which relation (2) alone does not fix. If \(r\) is built from the group velocity \(v_x\), the transmission for \(r\ll1\) is proportional to \(v_x\). The current integral then contains \(k^3/(1+2\alpha E)\) in place of \(k^2\), and the first-order coefficient becomes \(-\tfrac12\cdot\tfrac52=-\tfrac54\); at the present \(r\) it is about 0.5. Relation (2) also follows from an s level coupled to p levels lying \(1/\alpha\) below it, and there the ratio of the \(p_x\) to the s amplitude is proportional to \(k_x/(1+\alpha E)\). If both amplitudes are continuous at the step, the integral for \(r\ll1\) contains \(k^3/(1+\alpha E)\) and the coefficient is \(+\tfrac12\cdot\tfrac52=+\tfrac54\); at the present \(r\) it is about 1.7. The 3.1% therefore belongs to full transmission. With a step the value depends on the interface model.

**Other band terms.** If \(\beta=\alpha^2\), the cubic term adds 0.14%. Four upper valleys, taken 0.3 eV higher with rough masses 0.08 and 1.9, add 0.017% for flow along a cube axis. The bulk count at \(V=0.7\) eV extends the Kane relation well above these valleys, so it illustrates the counting rule within the model and does not describe GaAs at that energy.

The absolute current is also sensitive to temperature. At fixed \(\varphi\) it changes by 12.3% per kelvin, so a temperature error of 0.25 K equals the Kane correction, as does a barrier change of 0.79 meV. Even if both were known more finely than that, the correction would stay hidden in an absolute current unless the transmission were also known to better than 3%. The full set of values is in the numerical output.

## Computed results

```
band-edge mass: 0.07 free electron masses
nonparabolicity alpha: 0.6 1/eV
barrier phi: 0.9 eV
temperature: 300 K
thermal energy kT: 25.852 meV
alpha kT: 0.015511 (pure number)
Richardson constant, parabolic: 8.4121 A/cm2K2
parabolic current J0: 5.7519e-10 A/cm2
Kane current J by k quadrature: 5.9304e-10 A/cm2
J0 in SI: 5.7519e-06 A/m2
J in SI: 5.9304e-06 A/m2
relative correction, quadrature: 3.1022 %
relative correction, 2 alpha kT: 3.1022 %
relative correction at 400 K: 4.1363 %
band bending: 0.7 eV
J/J0 counted in the bulk: 1.031 (pure number)
J/J0 by the wrong bulk kx rule: 1.871 (pure number)
density slope per alpha kT: 3.75 (pure number)
fixed-density current slope: -1.75 (pure number)
density change at fixed phi: 5.8948 %
current change at fixed density: -2.6371 %
mean energy carried, parabolic: 51.704 meV
mean energy carried, Kane: 52.482 meV
coefficient if transmission ~ sqrt(E): 2.5
cubic band term, beta=alpha^2: 0.144 %
field: 0.01 MV/cm
dielectric constant: 13
image-force top position: 5.26 nm
image-force lowering: 10.5 meV
image-force current factor: 1.5
barrier-top quantum hbar omega: 20.3 meV
net tunnelling gain: 2.63 %
mobility: 8000 cm2/Vs
emission velocity: 1.02e+07 cm/s
drift velocity mobility*field: 8e+07 cm/s
current loss by diffusion: 11.3 %
mean free path: 129 nm
length of kT fall: 25.9 nm
gold lattice constant, rough: 0.408 nm
gold Fermi wavenumber: 12 1/nm
thermal wavenumber at top: 0.218 1/nm
gold Fermi velocity: 1.39e+08 cm/s
mean normal velocity at top: 3.19e+07 cm/s
sharp-step reflection: 39.3 %
occupation at barrier top: 7.6e-16
upper valley transverse mass: 0.08 free electron masses
upper valley long mass: 1.9 free electron masses
upper valley height: 0.3 eV
upper valley current share: 0.0168 %
log-current change per kelvin: 12.3 %/K
barrier shift equal to correction: 0.79 meV
temperature error equal to it: 0.249 K
```
